# Local Frequency Exponent of the Austin–Mott Pair Conductivity: a numerical check

```python
"""Local frequency exponent of the Austin-Mott pair conductivity.

Result under test: sigma = (pi^4/384) g^2 T a^5 omega L^4, L = ln(nu/omega),
has the local slope s = d ln(sigma)/d ln(omega) = 1 - 4/L.
Atomic units in the algebra (electron charge 1, T is an energy).
g: density of states per energy and volume; a: decay length, psi ~ exp(-r/a);
pair relaxation rate 1/tau = nu exp(-2R/a); omega: angular frequency.
The program checks the single-pair response, the thermal average, the pair
count, the frequency window and the slope, then sizes neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

pi = np.pi
rng = np.random.default_rng(12345)

# ---------- inputs of the worked example (round, rough regime) ----------
omega, nu = 1.0e4, 1.0e13            # 1/s
a_nm = 0.3                           # nm
g_cm = 1.0e19                        # 1/(eV cm^3)
temp = 300.0                         # K
eps_r = 7.0
film_nm = 6.0                        # nm
barrier = 0.1                        # eV
overlap0 = 1.0                       # eV, prefactor of resonance energy

kT = const.k * temp / const.e        # eV
g_nm = g_cm * 1e-21                  # 1/(eV nm^3)
L = np.log(nu / omega)
R_omega = a_nm * L / 2


def sigma_leading(w, rate0, g, T, a):
    return pi**4 / 384 * g**2 * T * a**5 * w * np.log(rate0 / w)**4


def pair_integral(w, rate0, a, R, weight=1.0):
    """Integral of R^4 weight(R) omega^2 tau/(1+omega^2 tau^2) over R."""
    wt = w / rate0 * np.exp(2 * R / a)
    f = R**4 * weight * w * wt / (1 + wt**2)
    return np.sum((f[1:] + f[:-1]) / 2 * np.diff(R))


def log_slope(func, w, h=0.01):
    up, down = func(w * np.exp(h)), func(w * np.exp(-h))
    return (np.log(up) - np.log(down)) / (2 * h)


def only_one_filled(x, y, u=0.0):
    """P1 P2/(P1+P2) for site energies x, y and repulsion u, all over T."""
    w1, w2 = np.exp(-x), np.exp(-y)
    Z = 1 + w1 + w2 + np.exp(-x - y - u)
    return w1 * w2 / ((w1 + w2) * Z)


def thermal_factor(u):
    """One-dimensional form of the energy average with repulsion u."""
    u = np.atleast_1d(u)[:, None]
    db = 0.05
    b = (np.arange(500) + 0.5) * db
    B = np.arccosh(np.exp(u / 2) * np.cosh(b))
    f = np.exp(u / 2) * B / (np.cosh(b) * np.sinh(B))
    return 2 * db * f.sum(axis=1)


def film_factor(R, d):
    return np.where(R <= d, 1 - 0.75 * R / d,
                    0.25 * (d / np.maximum(R, 1e-12))**3)


# ---------- test: response of one pair from its rate equation ----------
delta, amp, w0, wd = 0.7, 0.01, 0.6, 1.3    # energies in units of T


def rate_equation(t, p):
    D = delta + amp * np.cos(wd * t)
    return w0 * np.exp(D / 2) * (1 - p) - w0 * np.exp(-D / 2) * p


period = 2 * pi / wd
times = 20 * period + np.arange(200) * period / 200
run = solve_ivp(rate_equation, (0, 21 * period), [0.5], t_eval=times,
                method="DOP853", rtol=1e-10, atol=1e-12,
                max_step=period / 40)
current = rate_equation(times, run.y[0])
in_phase = 2 * np.mean(current * np.cos(wd * times)) / amp
tau = 1 / (2 * w0 * np.cosh(delta / 2))
debye = wd**2 * tau / (1 + (wd * tau)**2) / (4 * np.cosh(delta / 2)**2)
assert abs(in_phase / debye - 1) < 1e-3     # terms of order amp^2 remain

# ---------- test: energy average, without and with repulsion ----------
u_pair = const.e / (4 * pi * const.epsilon_0 * eps_r * R_omega * 1e-9) / kT
grid = np.arange(-45, 45.001, 0.1)
X, Y = np.meshgrid(grid, grid)
average0 = only_one_filled(X, Y).sum() * 0.01
average_u = only_one_filled(X, Y, u_pair).sum() * 0.01
assert abs(average0 / (pi**2 / 4) - 1) < 1e-6
assert abs(average_u / thermal_factor(u_pair)[0] - 1) < 1e-6
# linear growth at large repulsion
growth = np.diff(thermal_factor(np.array([60.0, 61.0])))[0]
assert abs(growth - 1) < 1e-3

# ---------- test: frequency window and absolute prefactor ----------
R_grid = np.linspace(0, 10, 8001)
Q = L**4 + 1.5 * pi**2 * L**2 + 5 * pi**4 / 16
dQ = 4 * L**3 + 3 * pi**2 * L
full = pi**3 / 6 * g_nm**2 * kT * pair_integral(omega, nu, a_nm, R_grid)
leading = sigma_leading(omega, nu, g_nm, kT, a_nm)
assert abs(full / (leading * Q / L**4) - 1) < 1e-6

# ---------- test: explicit sum over pairs of random sites ----------
n_sites, box, half_band, runs = 1500, 12.0, 8.0, 16
i, j = np.triu_indices(n_sites, 1)
sums = []
for _ in range(runs):
    pos = rng.random((n_sites, 3)) * box
    en = rng.uniform(-half_band, half_band, n_sites)
    sep = pos[i] - pos[j]
    sep -= box * np.round(sep / box)
    dist = np.sqrt((sep**2).sum(axis=1))
    near = dist < box / 2            # farther pairs are too slow to count
    wt = omega / nu * np.exp(2 * dist[near] / a_nm)
    occ = only_one_filled(en[i[near]], en[j[near]])
    term = sep[near, 2]**2 * occ * omega * wt / (1 + wt**2)
    sums.append(term.sum() / box**3)
g_mc = n_sites / box**3 / (2 * half_band)
expected = sigma_leading(omega, nu, g_mc, 1.0, a_nm) * Q / L**4
mc_ratio = np.mean(sums) / expected
mc_error = np.std(sums, ddof=1) / np.sqrt(runs) / expected
assert mc_error < 0.05
assert abs(mc_ratio - 1) < 4 * mc_error     # sampling noise only

# ---------- test: local exponent ----------
s = 1 - 4 / L
s_numeric = log_slope(lambda w: w * np.log(nu / w)**4, omega)
s_window = 1 - dQ / Q
s_window_numeric = log_slope(
    lambda w: pair_integral(w, nu, a_nm, R_grid), omega)
assert abs(s - s_numeric) < 1e-6
assert abs(s_window - s_window_numeric) < 1e-6
assert round(s, 2) == 0.81 and round(s_window, 2) == 0.81

# ---------- test: film factor by random throws ----------
for R_test in (R_omega, 8.0):
    z1 = rng.random(1000000) * film_nm
    c = rng.uniform(-1, 1, z1.size)
    z2 = z1 + R_test * c
    kept = np.mean(3 * c**2 * ((z2 > 0) & (z2 < film_nm)))
    assert abs(kept / film_factor(R_test, film_nm) - 1) < 0.02

# ---------- conductivity: atomic units against SI ----------
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
t_au = const.hbar / hartree
g_SI = g_cm * 1e6 / const.e
sigma_au = sigma_leading(omega * t_au, nu * t_au, g_SI * hartree * bohr**3,
                         const.k * temp / hartree, a_nm * 1e-9 / bohr)
sigma_SI = sigma_au * const.e**2 / (const.hbar * bohr)
direct_SI = const.e**2 * sigma_leading(omega, nu, g_SI, const.k * temp,
                                       a_nm * 1e-9)
assert abs(sigma_SI / direct_SI - 1) < 1e-6
loss_tangent = sigma_SI / (const.epsilon_0 * eps_r * omega)

# ---------- neglected effects on the exponent ----------
R_eff = np.linspace(0.5, 10, 3001)   # shorter pairs are far too fast
J = thermal_factor(u_pair * R_omega / R_eff)
F = film_factor(R_eff, film_nm)
nu_bar = nu * np.exp(-barrier / kT)


def slope_with(rate0, weight):
    return log_slope(
        lambda w: pair_integral(w, rate0, a_nm, R_eff, weight), omega)


s_coulomb = slope_with(nu, J)
s_film = slope_with(nu, F)
s_barrier = slope_with(nu_bar, 1.0)
s_all = slope_with(nu_bar, J * F)
assert s_coulomb > s_window and s_film > s_window > s_barrier

resonance = overlap0 * np.exp(-R_omega / a_nm)
third_sites = 4 * pi / 3 * R_omega**3 * g_nm * 4 * kT
hop = minimize_scalar(
    lambda R: 2 * R / a_nm + 3 / (4 * pi * R**3 * g_nm * kT),
    bounds=(0.5, 30), method="bounded")
steady_rate = nu * np.exp(-hop.fun)
field_limit = kT / R_omega * 10      # 1 eV/nm per charge = 10 MV/cm

# ---------- printed numbers ----------
print(f"angular frequency omega = {omega:.1e} 1/s")
print(f"attempt rate nu = {nu:.1e} 1/s")
print(f"L = ln(nu/omega) = {L:.4f} (no unit)")
print(f"4/L = {4/L:.4f} (no unit)")
print(f"local exponent s = 1-4/L = {s:.4f} (no unit)")
print(f"s by numerical slope = {s_numeric:.4f} (no unit)")
print(f"s with finite Debye window = {s_window:.4f} (no unit)")
for w in (1e2, 1e6):
    print(f"s = 1-4/L at omega {w:.0e} 1/s = {1-4/np.log(nu/w):.4f}")
s_hz = 1 - 4 / np.log(nu / (2 * pi * omega))
print(f"s if 1e4 were read as Hz = {s_hz:.4f} (no unit)")
print(f"s if nu were ten times smaller = {1-4/(L-np.log(10)):.4f}")
print(f"decay length a = {a_nm:.2f} nm")
print(f"density of states g = {g_cm:.1e} 1/(eV cm^3)")
print(f"temperature = {temp:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"relative permittivity = {eps_r:.1f} (no unit)")
print(f"pair distance R_omega = {R_omega:.3f} nm")
print(f"leading conductivity = {sigma_SI/100:.3e} S/cm")
print(f"window factor Q/L^4 = {Q/L**4:.4f} (no unit)")
print(f"loss tangent, leading law = {loss_tangent:.2e} (no unit)")
print(f"energy average / T^2 by sum = {average0:.5f} (no unit)")
print(f"pi^2/4 = {pi**2/4:.5f} (no unit)")
print(f"one pair: response numeric/formula = {in_phase/debye:.5f}")
print(f"random sites: sum/formula = {mc_ratio:.3f} (no unit)")
print(f"standard error of that ratio = {mc_error:.3f} (no unit)")
print(f"pair repulsion at R_omega = {u_pair*kT:.4f} eV")
print(f"pair repulsion / kT = {u_pair:.3f} (no unit)")
print(f"energy average raised by factor = {average_u/average0:.3f}")
print(f"s with window and repulsion = {s_coulomb:.4f} (no unit)")
print(f"film thickness = {film_nm:.1f} nm")
print(f"film factor at R_omega = {film_factor(R_omega, film_nm):.3f}")
print(f"s with window and film = {s_film:.4f} (no unit)")
print(f"trial barrier = {barrier:.2f} eV")
print(f"attempt rate with barrier = {nu_bar:.3e} 1/s")
print(f"s with window and barrier = {s_barrier:.4f} (no unit)")
print(f"s with all four effects = {s_all:.4f} (no unit)")
print(f"resonance prefactor = {overlap0:.1f} eV")
print(f"resonance energy at R_omega = {resonance:.2e} eV")
print(f"other sites within R_omega of one site and 4kT = {third_sites:.3f}")
print(f"steady hopping: best distance = {hop.x:.2f} nm")
print(f"steady hopping: exponent = {hop.fun:.2f} (no unit)")
print(f"steady hopping: rate = {steady_rate:.2e} 1/s")
print(f"ac field where e F R_omega = kT: {field_limit:.4f} MV/cm")
print("finished without a failed check")
```

It prints:

```
angular frequency omega = 1.0e+04 1/s
attempt rate nu = 1.0e+13 1/s
L = ln(nu/omega) = 20.7233 (no unit)
4/L = 0.1930 (no unit)
local exponent s = 1-4/L = 0.8070 (no unit)
s by numerical slope = 0.8070 (no unit)
s with finite Debye window = 0.8102 (no unit)
s = 1-4/L at omega 1e+02 1/s = 0.8421
s = 1-4/L at omega 1e+06 1/s = 0.7518
s if 1e4 were read as Hz = 0.7882 (no unit)
s if nu were ten times smaller = 0.7829
decay length a = 0.30 nm
density of states g = 1.0e+19 1/(eV cm^3)
temperature = 300 K
thermal energy kT = 0.02585 eV
relative permittivity = 7.0 (no unit)
pair distance R_omega = 3.108 nm
leading conductivity = 4.709e-12 S/cm
window factor Q/L^4 = 1.0346 (no unit)
loss tangent, leading law = 7.60e-04 (no unit)
energy average / T^2 by sum = 2.46740 (no unit)
pi^2/4 = 2.46740 (no unit)
one pair: response numeric/formula = 1.00000
random sites: sum/formula = 0.980 (no unit)
standard error of that ratio = 0.016 (no unit)
pair repulsion at R_omega = 0.0662 eV
pair repulsion / kT = 2.560 (no unit)
energy average raised by factor = 1.883
s with window and repulsion = 0.8341 (no unit)
film thickness = 6.0 nm
film factor at R_omega = 0.611
s with window and film = 0.8406 (no unit)
trial barrier = 0.10 eV
attempt rate with barrier = 2.090e+11 1/s
s with window and barrier = 0.7686 (no unit)
s with all four effects = 0.8279 (no unit)
resonance prefactor = 1.0 eV
resonance energy at R_omega = 3.16e-05 eV
other sites within R_omega of one site and 4kT = 0.130
steady hopping: best distance = 4.51 nm
steady hopping: exponent = 40.13 (no unit)
steady hopping: rate = 3.72e-05 1/s
ac field where e F R_omega = kT: 0.0832 MV/cm
finished without a failed check
```
